# Concentration-Squared Zinc Diffusion in p-Type GaAs with Equilibrium Neutral Gallium Vacancies

Zinc in GaAs moves as an interstitial donor, taken here to be singly charged, $\mathrm{Zn}_i^+$, but resides mostly on gallium sites as an acceptor $\mathrm{Zn}_s^-$. If the two exchange through neutral gallium vacancies held at equilibrium, then in strongly p-type material the substitutional concentration $C_s$ obeys

$$J=-D_{\rm eff}\frac{\partial C_s}{\partial x},\qquad D_{\rm eff}=\frac{2D_iK}{C_V}\,C_s^2 .$$

Here $J$ is the zinc flux, $D_i$ the interstitial diffusivity, $C_V$ the neutral-vacancy concentration and $K$ the mass-action constant defined below. The law requires local exchange equilibrium, uniform $C_V$, nondegenerate holes with negligible net flux, quasi-neutrality, ideal activities, few interstitials ($C_i\ll C_s$), and $C_s\gg n_i$, where $n_i$ is the intrinsic carrier concentration at the annealing temperature.

## 1. Simple case: a uniform crystal

An interstitial fills a vacancy and becomes an acceptor. The zinc charge falls from $+1$ to $-1$, so two holes are released:

$$\mathrm{Zn}_i^+ + V_{\rm Ga}^0\rightleftharpoons \mathrm{Zn}_s^-+2h^+ .$$

At equilibrium a small advance of this reaction leaves the free energy unchanged:

$$\mu_i+\mu_V=\mu_s+2\mu_h .$$

For dilute species $\mu_j=g_j+k_BT\ln C_j+q_j\phi$, with $q_j$ the charge and $\phi$ the electrostatic potential. The potential cancels, because both sides carry charge $+e$. Collecting the logarithms gives

$$k_BT\ln\frac{C_iC_V}{C_sp^2}=g_s+2g_h-g_i-g_V,$$

where $p$ is the hole concentration. The right side depends on temperature alone at fixed pressure, so

$$C_i=\frac{K}{C_V}C_sp^2 .\tag{1}$$

A neutral vacancy exchanges no charge with the carriers. Its formation energy therefore does not contain the Fermi level, and its equilibrium concentration is the same in lightly and heavily doped regions. Temperature and arsenic pressure fix it.

Equation (1) was tested by minimizing an ideal free energy numerically, with charge and zinc conserved. For dimensionless zinc totals 0.01 and 0.02, and vacancy concentrations 1 and 0.5, the minimum returned the input constant $K=10$ within 0.1%.

Two limits show what the holes do. If another dopant fixes $p$, then $C_i\propto C_s$. If zinc itself supplies the holes, $p\simeq C_s$ and

$$C_i\simeq\frac{K}{C_V}C_s^3 .\tag{2}$$

One power comes from the zinc and two come from the holes.

## 2. A gradient, first without a field

Suppose that the interstitials only diffuse. With (2),

$$J_{\rm diff}=-D_i\frac{dC_i}{dx}=-\frac{3D_iK}{C_V}C_s^2\frac{dC_s}{dx}.$$

The square law is already visible, but the factor 3 is not yet right. The acceptor gradient is also a hole gradient, and holes with almost no net flux must be held by an electric field $E$. This field acts on the positive interstitials too.

## 3. Adding the field

The hole flux is the sum of diffusion and drift. Charge balance requires only a net hole flux equal and opposite to the slow zinc flux, which is negligible beside either term. With the Einstein relation, setting the net hole flux to zero gives

$$-D_h\frac{dp}{dx}+\frac{D_he}{k_BT}pE=0
\quad\Longrightarrow\quad \frac{eE}{k_BT}=\frac{d\ln p}{dx}.$$

The field points toward higher hole concentration. The interstitial has charge $+e$, so

$$J=-D_i\left(\frac{dC_i}{dx}-C_i\frac{d\ln p}{dx}\right)
=-D_i\,p\,\frac{d}{dx}\left(\frac{C_i}{p}\right).\tag{3}$$

The second form follows from $p\,(C_i/p)'=C_i'-C_ip'/p$. Equation (1) gives $C_i/p=KC_sp/C_V$, and therefore

$$J=-\frac{D_iK}{C_V}\,p\,\frac{d(C_sp)}{dx}.\tag{4}$$

For $p\simeq C_s$, the derivative is $2C_s\,dC_s/dx$, and the stated result follows. Diffusion contributes 3, drift contributes $-1$, and the sum is 2.

As a limit, let another dopant hold $p$ uniform. The field vanishes and (4) gives $D_{\rm eff}=D_iKp^2/C_V$, independent of $C_s$. The square of the concentration thus enters through the hole density that zinc produces.

### A second case: other charges

The same steps show which assumptions set the exponent. If the interstitial had charge $+ze$, the exchange would release $z+1$ holes, so $C_i=KC_sp^{z+1}/C_V$. The drift term would be $z$ times larger, and

$$J=-D_i\,p^z\frac{d}{dx}\left(\frac{C_i}{p^z}\right)
=-\frac{D_iK}{C_V}p^z\frac{d(C_sp)}{dx}.$$

In the extrinsic limit $D_{\rm eff}=2D_iKC_s^{z+1}/C_V$. The square therefore identifies $z=1$ within this mechanism.

The vacancy condition matters as well. Suppose that the concentration $C_-$ of singly negative vacancies, rather than neutral ones, were frozen at a uniform value. One hole would be released, $C_i=K'C_sp/C_-$, and (3) would give $D_{\rm eff}=D_iK'C_s/C_-$ for $p\simeq C_s$: a linear law. If these vacancies are instead in equilibrium with the neutral ones, $C_-\propto C_V/p$. The missing power of $p$ returns, and so does the square law.

## 4. Any zinc concentration

Near the diffusion front $C_s$ falls below $n_i$, and $p=C_s$ fails. With electron concentration $n=n_i^2/p$ and negligible interstitial charge, neutrality reads

$$p-\frac{n_i^2}{p}=C_s,\qquad
p=\frac{C_s}{2}+\sqrt{\frac{C_s^2}{4}+n_i^2}.$$

Differentiating the first equation gives $(1+n/p)\,dp=dC_s$, or $dp/dC_s=p/(p+n)$. Then

$$\frac{d(C_sp)}{dC_s}=p+\frac{C_sp}{p+n},$$

and (4) becomes

$$D_{\rm eff}=\frac{D_iK}{C_V}p^2\left[1+\frac{C_s}{p+n}\right].\tag{5}$$

For $C_s\ll n_i$ this tends to the constant $D_iKn_i^2/C_V$. For $C_s\gg n_i$, put $\nu=n_i/C_s$. Then $p^2\simeq C_s^2(1+2\nu^2)$. Since $p+n=\sqrt{C_s^2+4n_i^2}$, the bracket is $2-2\nu^2$ to this order. Hence

$$D_{\rm eff}\simeq A C_s^2(1+\nu^2),\qquad A=\frac{2D_iK}{C_V}.$$

The example uses round parameters at 900 °C: $D_i=10^{-6}$ cm²/s, $K=5\times10^{-27}$ cm³, $C_V=10^{16}$ cm⁻³ and $n_i=2\times10^{17}$ cm⁻³. They give

$$A=\frac{2(10^{-6})(5\times10^{-27})}{10^{16}}=10^{-48}\ {\rm cm^8/s}.$$

At $C_s=10^{18}$ cm⁻³ the square law gives $1.00\times10^{-12}$ cm²/s and (5) gives $1.04\times10^{-12}$, as expected from $\nu^2=0.04$. At $C_s=n_i$ the values are $4.0\times10^{-14}$ and $7.6\times10^{-14}$ cm²/s: the square law is then too low by nearly a factor of two.

Quasi-neutrality and the field were tested together. Poisson's equation was solved for acceptors varying smoothly from $3.26\times10^{18}$ to $3.3\times10^{17}$ cm⁻³ over 4 µm, with relative permittivity 13. The flux from the computed potential agreed with (5) within 1%, away from the flat ends of the profile. Where $C_s>10n_i$, the fitted exponent was 1.988. The small shortfall has the expected sign and size, since the expansion above gives a local exponent $2-2\nu^2$. Removing the field raised the diffusivity by a factor 1.497, close to the extrinsic value $3/2$.

## 5. From a flux to an annealed profile

Let $R$ be the net rate at which interstitials become substitutional. Acceptors do not move by themselves, so

$$\frac{\partial C_s}{\partial t}=R,\qquad
\frac{\partial C_i}{\partial t}=-\frac{\partial J}{\partial x}-R .$$

Adding removes $R$. In the example $C_i/C_s=5.3\times10^{-6}$ at the final surface concentration, so the storage term $\partial C_i/\partial t$ can be dropped:

$$\frac{\partial C_s}{\partial t}=\frac{\partial}{\partial x}\left(AC_s^2\frac{\partial C_s}{\partial x}\right).$$

Consider a fixed dose $Q$ per area behind a surface at $x=0$ that loses no zinc. Conservation of dose suggests $C_s=t^{-\alpha}f(\xi)$ with $\xi=xt^{-\alpha}$. The left side then scales as $t^{-\alpha-1}$ and the right side as $t^{-5\alpha}$, so $\alpha=1/4$. Substitution gives

$$-\frac14\frac{d(\xi f)}{d\xi}=A\frac{d}{d\xi}\left(f^2\frac{df}{d\xi}\right).$$

Integrate once. The constant is zero because no flux crosses $\xi=0$. Dividing by $f$ where it is nonzero leaves

$$f\frac{df}{d\xi}=-\frac{\xi}{4A}
\quad\Longrightarrow\quad f^2=f_0^2-\frac{\xi^2}{4A}.$$

In the original variables,

$$C_s=C_0\sqrt{1-\frac{x^2}{x_f^2}},\qquad x_f=2C_0\sqrt{At},\tag{6}$$

with $C_s=0$ beyond $x_f$. The flux is $xC_s/(4t)$, which vanishes at the front, so the two parts join without a source. The area under a quarter ellipse gives

$$Q=\frac{\pi}{4}C_0x_f=\frac{\pi}{2}C_0^2\sqrt{At},\qquad
C_0^2=\frac{2Q}{\pi\sqrt{At}}.$$

Thus $C_0\propto Q^{1/2}(At)^{-1/4}$ and $x_f\propto Q^{1/2}(At)^{1/4}$. The front is steep because diffusivity disappears with concentration in this ideal law.

For $Q=10^{15}$ cm⁻² and one hour, $\sqrt{At}=6.0\times10^{-23}$ cm⁴. Therefore

$$C_0=\sqrt{\frac{2\times10^{15}}{\pi(6.0\times10^{-23})}}
=3.26\times10^{18}\ {\rm cm^{-3}},$$

$$x_f=2(3.26\times10^{18})(6.0\times10^{-23})
=3.91\times10^{-4}\ {\rm cm}=3.91\ {\rm \mu m}.$$

At fixed dose and temperature, four times the annealing time multiplies the depth by $\sqrt2$, to 5.53 µm, and lowers $C_0$ to $2.30\times10^{18}$ cm⁻³.

The profile was tested against a simulation that follows both zinc species with reaction, diffusion and drift, and does not use $D_{\rm eff}$. It starts from a half-Gaussian layer proportional to $\exp[-(x/0.8\,{\rm \mu m})^2]$. To approach the ideal limit, $n_i$ was divided by four and the capture rate of the next section multiplied by 100. After one hour the surface cell differed from (6) by 0.05%. The summed absolute profile difference was 0.23% of the summed ideal profile. Both figures are at the level of the cell-size error: halving the 42 nm cells shifts each by about 0.1 percentage point. The time exponent of the surface concentration, taken between a quarter of an hour and one hour, was $-0.246$ against $-0.25$.

## 6. Is the exchange local?

Equation (1) was used at every point, so an interstitial must be captured before it travels far compared with the profile. For diffusion to fixed vacancies with capture radius $a$, the capture rate per interstitial is $k=4\pi aD_iC_V$. The distance travelled in that time is of order

$$\ell=\sqrt{\frac{D_i}{k}}=\frac{1}{\sqrt{4\pi aC_V}} .$$

With $a=0.25$ nm, $\ell=178$ nm, or 4.6% of $x_f$.

Repeating the simulation with this capture rate and the full $n_i$ gives a surface concentration 1.7% above the closed form. The depth at $10^{18}$ cm⁻³ is 3.57 µm instead of 3.72 µm, or 4% less.

Intrinsic carriers cannot cause the higher surface value. Let $M(x,t)=\int_0^xC_s\,dx'$. In local equilibrium $\partial M/\partial t=-J=D_{\rm eff}\,\partial^2M/\partial x^2$, and the second derivative is negative for a falling profile. A larger diffusivity therefore lowers $M$ and the surface concentration. Equation (5) exceeds the square law at every concentration: with $C_s=p-n$, the ratio of the two is $p^3/[(p+n)(p-n)^2]$, and the numerator exceeds the denominator by $n(p^2+pn-n^2)>0$.

Finite capture has the opposite effect. Write $R=k(C_i-C_i^{\rm eq})$, where $C_i^{\rm eq}$ is the value in (1). Near the surface $C_s$ falls, so $R<0$ and $C_i$ lies below equilibrium. Deeper, where $C_s$ rises, it lies above. The drop in $C_i/p$ that drives (3) is reduced, and zinc spreads more slowly.

## 7. Can vacancies remain in equilibrium?

Each interstitial that settles consumes a vacancy, and each acceptor that leaves its site creates one. The zinc concentration far exceeds $C_V$, so the initial stock cannot sustain the exchange. Suppose that, apart from this exchange, vacancies are created or lost only at the surface, which holds their concentration at $C_V$ there, and neglect the small vacancy storage. Then

$$\frac{\partial J_V}{\partial x}=-R=\frac{\partial J}{\partial x}.$$

Both fluxes vanish deep in the crystal, so $J_V=J$. At the surface both are zero as well: the vacancies filled near the front are those left behind by zinc nearer the surface, and they must diffuse inward. With vacancy diffusivity $D_V$ and local vacancy concentration $c_V(x)$, $J_V=-D_V\,dc_V/dx$. To first order the flux can be taken from the ideal profile:

$$C_V-c_V(x_f)=\frac1{D_V}\int_0^{x_f}J\,dx
=\frac1{D_V}\int_0^{C_0}AC^2\,dC=\frac{AC_0^3}{3D_V}.$$

A test that obtained $J$ from the changing zinc content of (6), rather than from its gradient, reproduced this integral within 1%. To this order, the deficit at the front after one hour is below 10% if

$$D_V>\frac{AC_0^3}{3(0.1C_V)}=1.15\times10^{-8}\ {\rm cm^2/s}.$$

This is a requirement at the end of the anneal, not a predicted vacancy diffusivity. Being first order and quasi-steady, it fixes the deficit only to about one percentage point. Earlier the surface concentration is higher and the deficit is larger: about three times as large at a quarter of an hour. Keeping it below 10% from an earlier time needs a larger $D_V$, in proportion to $C_0^3\propto t^{-3/4}$ at that time. Internal sources such as dislocations would relax it.

Even a 10% deficit matters locally. With nonuniform $c_V$, equation (3) gives $J=-D_iC_i\,d\ln(C_sp/c_V)/dx$. Since $dc_V/dx=(AC_s^2/D_V)\,dC_s/dx$, the vacancy gradient reduces the driving force by the fraction $AC_s^3/(2D_Vc_V)$. At the surface this is $\frac32\times10\%=15\%$. At the front the fraction vanishes, while the smaller $c_V$ raises the diffusivity by about 11%. A large deficit therefore destroys the square law, not merely its prefactor.

## 8. Nonideal holes and ions

Ideal activities are the last assumption to relax. For degenerate holes, replace $p$ in mass action and in the zero-current condition by the activity $a_h=N_ve^\eta$. Here $N_v$ is the valence-band density of states and $\eta$ the hole Fermi energy measured into the band, divided by $k_BT$. Equation (4) becomes

$$J=-\frac{D_iK}{C_V}a_h\frac{d(C_sa_h)}{dx}.$$

Relative to $AC_s^2$, the diffusivity is multiplied by

$$\frac12\left(\frac{a_h}{C_s}\right)^2\left(1+\frac{d\ln a_h}{d\ln C_s}\right).$$

For a hole mass of $0.5m_e$, $N_v=6.9\times10^{19}$ cm⁻³ and this factor is 1.04 at $C_0$.

Coulomb attraction between opposite charges appears to matter more here. In the classical limiting law every singly charged species has the activity coefficient

$$\ln\gamma=-\frac{e^2}{8\pi\epsilon\lambda k_BT},\qquad
\lambda=\sqrt{\frac{\epsilon k_BT}{2e^2C_s}},$$

with $\epsilon$ the permittivity and equal concentrations of holes and acceptors screening. One factor $\gamma$ cancels between the interstitial and the products, leaving $C_i=KC_sp^2\gamma^2/C_V$. The driving force is the gradient of $\ln(\gamma C_s\,\gamma p)$. Because $\ln\gamma\propto C_s^{1/2}$, the correction factor is

$$\gamma^2\left(1+\frac{d\ln\gamma}{d\ln C_s}\right)
=\gamma^2\left(1+\tfrac12\ln\gamma\right).$$

At $C_0$, $\lambda=3.3$ nm and $\ln\gamma=-0.164$, so the factor is 0.66. If it applied throughout the profile, the depth at fixed dose would be multiplied by $0.66^{1/4}=0.90$. The acceptors are counted as screening although they rearrange only through the exchange; with holes alone screening, the same formula gives $\lambda=4.7$ nm and a factor of about 0.75. This is a rough size: a sphere of radius $\lambda$ contains only about one charge, so the continuous screening cloud behind the limiting law is marginal. The thermal wavelength of the holes, 3.1 nm for the mass used above, is also close to $\lambda$, so treating them as classical point charges is marginal too.

## 9. The example beside real GaAs

Zinc is a fast diffuser in GaAs and can form steep fronts. The exchange in real crystals is usually attributed to kick-out, in which a zinc interstitial displaces a gallium atom into an interstitial position, rather than to the filling of vacancies. If the gallium interstitials are neutral and held at equilibrium, mass action again gives $C_i\propto C_sp^2$ and the same square law follows. The exponent alone therefore does not identify the mechanism, and the capture and vacancy-supply estimates above belong to the vacancy model. The value of $A$ is illustrative, not fitted to measurements, and $n_i$ is also rough. The neutral-vacancy concentration of $10^{16}$ cm⁻³ was likewise not taken from measurements; it was chosen to make vacancy capture local. At $10^{14}$ cm⁻³, with $A$ unchanged, $\ell$ would be 1.8 µm, almost half of $x_f$, and vacancy capture alone would not justify the law. Vacancy supply is a stronger limit. Vacancies also carry gallium self-diffusion, whose measured coefficient near 900 °C is only of order $10^{-17}$ to $10^{-16}$ cm²/s in undoped crystals. Multiplied by the density of gallium sites, this limits $D_VC_V$ to at most a few times $10^6$ cm⁻¹s⁻¹, whereas the 10% condition above needs about $10^8$. Supply from the surface alone would therefore be too slow in real GaAs, and the vacancy model would need internal sources. One hour is also long for an implant anneal. Ten seconds with the same $A$ and dose would give an ideal depth of about 0.9 µm, with $\ell/x_f$ near 20%; this depth applies only if the initial layer is much thinner than 0.9 µm, which the 0.8 µm layer of the simulation is not. Real implanted layers contain damage that disturbs native-defect equilibrium, and an imperfect cap loses zinc. A tenfold uniform change in $A$ moves the depth by a factor 1.8, while having only half the dose from the start reduces it by a factor 0.71. The 3.9 µm front is thus the vacancy model's estimate for a capped, damage-free layer with a sufficient vacancy supply. The numerical output lists the values behind these estimates.

## Values computed for the example and the checks

```
temperature: 1173.15 K; thermal energy: 0.1011 eV
intrinsic carrier concentration n_i: 2.0e+17 cm^-3
interstitial diffusivity D_i: 1.0e-06 cm^2/s
neutral vacancy concentration C_V: 1.0e+16 cm^-3
mass-action constant K: 5.0e-27 cm^3
zinc dose: 1.0e+15 cm^-2; anneal time: 3600 s
coefficient A = 2 D_i K/C_V: 1.000e-48 cm^8/s
C_s = 2.000e+17 cm^-3: square law 4.000e-14, general 7.578e-14 cm^2/s
C_s = 1.000e+18 cm^-3: square law 1.000e-12, general 1.040e-12 cm^2/s
C_s = 3.257e+18 cm^-3: square law 1.061e-11, general 1.065e-11 cm^2/s
C_s = 1.000e+19 cm^-3: square law 1.000e-10, general 1.000e-10 cm^2/s
Poisson test: exponent of D_eff in C_s: 1.9880
Poisson test: D without field / D with field: 1.4972
surface concentration C0 (closed form): 3.257e+18 cm^-3
front depth xf (closed form): 3.909 um = 3909 nm
after 4 times the time: C0 2.303e+18 cm^-3, xf 5.528 um
near-ideal simulation: surface error -0.05 %
near-ideal simulation: profile error 0.23 %
near-ideal simulation: time exponent of C0 -0.2462
simulation with the example's n_i and capture rate:
  first-cell concentration: 3.314e+18 cm^-3
  its change from closed form: 1.74 %
  depth at 1e18 cm^-3: 3.573 um (closed form 3.720 um)
interstitial fraction C_i/C_s at C0: 5.31e-06
capture radius: 0.25 nm; capture length: 178 nm
capture length / front depth: 0.046
relative permittivity: 13; hole mass: 0.5 m_e
valence-band density of states: 6.86e+19 cm^-3
degeneracy factor on D_eff at C0: 1.043
screening length at C0: 3.34 nm
Coulomb: ln(activity coefficient) at C0: -0.164
Coulomb factor on D_eff at C0: 0.661
Coulomb factor to power 1/4 (depth scale): 0.902
D_V needed for 10 % vacancy deficit: 1.15e-08 cm^2/s
```
